# How many random deposition cycles cover a substrate?

## Problem

A flat substrate is divided into many equal columns, all bare at the start. In each deposition cycle a column gains one layer with probability $p=0.2$, and otherwise gains nothing. The outcome in one cycle does not depend on earlier cycles or on the height already reached. Material stays where it lands and is never removed. A column is exposed while its height is zero.

(a) Find the expected exposed fraction $\theta(n)$ after $n$ cycles, and the smallest $n$ for which it is strictly less than $\varepsilon=0.01$. Call this the closure cycle. How sensitive is it to $p$?

(b) Let the film be LiF grown by atomic layer deposition, with a rough cubic lattice constant $a=0.40$ nm. Take a column one formula unit wide in a (100) plane, so that its area is $a^2/2$ and each layer has height $a/2$. Find the mean thickness and the rms roughness at closure.

(c) Does the late closure mean that the growth itself starts late?

(d) A patch measures 10 nm by 10 nm, and its columns are hit independently of one another. How likely is it to meet the 1 percent criterion at the closure cycle of part (a)?

## Hints

1. Follow a single column. What must happen in every cycle if it is to remain bare?
2. The logarithm of a number between 0 and 1 is negative. Watch the inequality when you divide by it.
3. Write the height as a sum of variables that are each 0 or 1. Such a variable equals its own square.
4. For part (c), compare the amount deposited in the first cycle with the amount deposited in a late one.
5. In a finite patch the number of exposed columns is a whole number that fluctuates. Turn the 1 percent criterion into a largest allowed count.

## Full solution

### (a) Exposed fraction and closure cycle

A column is missed in one cycle with probability $1-p$. It is bare after $n$ cycles if it was missed in all of them. The cycles are independent, so the probabilities multiply:

$$\theta(n)=(1-p)^n .$$

This is the probability for one column. The expected exposed fraction is the average of this probability over all columns, which is the same number.

The averaging step does not require different columns to be independent, because the expectation of a sum is the sum of the expectations. Neighbours may therefore exclude one another within a cycle, provided that each column keeps its probability $p$ and the cycles stay independent. In a simulation where one randomly chosen column in each group of five was hit per cycle, 0.916 percent remained exposed at the closure cycle found below, against 0.922 percent from the formula.

What matters from cycle to cycle is that a column still bare is hit with probability $p$, whatever happened before. Independent cycles guarantee this. If instead the same 20 percent of columns are hit every time, the columns left bare by the first cycle are never hit, and the exposed fraction stays at 80 percent for ever.

The requirement is $(1-p)^n<\varepsilon$. Taking logarithms preserves the order:

$$n\ln(1-p)<\ln\varepsilon .$$

Since $\ln(1-p)$ is negative, dividing by it reverses the inequality:

$$n>\frac{\ln\varepsilon}{\ln(1-p)}=\frac{\ln 0.01}{\ln 0.8}=20.638 .$$

The smallest whole number is $n=21$. The two neighbouring values confirm it:

$$\theta(20)=0.8^{20}=1.153\%,\qquad \theta(21)=0.8^{21}=0.922\% .$$

A simulated surface of one million columns also first fell below 1 percent at cycle 21, with 0.929 percent exposed.

To find the sensitivity, ask which values of $p$ give the same answer. Cycle 21 must satisfy the criterion and cycle 20 must fail it:

$$(1-p)^{21}<\varepsilon\le(1-p)^{20}.$$

Taking the 21st root on the left and the 20th root on the right, then solving each for $p$, gives

$$1-\varepsilon^{1/21}<p\le 1-\varepsilon^{1/20},\qquad 0.1969<p\le 0.2057 .$$

A change of 0.01 in $p$ already shifts the answer by one cycle: it is 22 for $p=0.19$ and 20 for $p=0.21$. If $p$ is known only to lie between 0.15 and 0.25, the closure cycle can be anywhere from 17 to 29.

For small $p$, $\ln(1-p)\approx-p$, and the threshold becomes $n\approx\ln(1/\varepsilon)/p$. Halving a small hit probability roughly doubles the number of cycles. In the other limit, $p=1$, a single cycle covers everything.

### (b) Thickness and roughness

Let $x_k=1$ if the column is hit in cycle $k$, and $x_k=0$ otherwise. The height in layers is $h=x_1+\dots+x_n$. Each term has mean $p$. Because $x_k^2=x_k$, its variance is

$$\langle x_k^2\rangle-\langle x_k\rangle^2=p-p^2=p(1-p).$$

Means add, and for independent cycles variances add as well:

$$\langle h\rangle=np,\qquad \sigma_h=\sqrt{np(1-p)} .$$

At $n=21$ these are

$$\langle h\rangle=21\times0.2=4.20,\qquad \sigma_h=\sqrt{21\times0.2\times0.8}=1.833 .$$

The layer height is $a/2=0.20$ nm, so the mean thickness is $4.20\times0.20=0.84$ nm and the rms roughness is $1.833\times0.20=0.37$ nm.

The film is more than four layers thick on average when the last percent of the substrate is being covered. Layers are spent on columns that are already covered, because the deposition does not seek out the bare ones.

Coverage is also a weak guarantee of thickness. A column has exactly one layer if one of its $n$ cycles was a hit and the other $n-1$ were misses. The hit can fall in any of $n$ places, so the probability is

$$np(1-p)^{n-1}=4.20\times1.153\%=4.84\% .$$

Together with the bare columns, about 5.8 percent of the surface carries at most one layer.

The column area is $a^2/2=0.080$ nm$^2$, or $8.0\times10^{-16}$ cm$^2$. The density of exposed sites at closure is therefore $0.00922/(8.0\times10^{-16}\ \text{cm}^2)=1.15\times10^{13}$ cm$^{-2}$. One percent is a small fraction but a large number of sites.

### (c) Closure is not a delay in growth

The expected gain is $p$ layers in every cycle, including the first. The mean thickness is a straight line through the origin, rising by $0.2\times0.20=0.040$ nm per cycle. A measurement of deposited amount would show no nucleation delay in this model, although the substrate takes 21 cycles to close. Late closure alone is therefore no evidence of inhibited nucleation.

### (d) A small patch

The patch contains $N=100/0.080=1250$ columns. With independent columns, the number $M$ of exposed ones is binomial with parameters $N$ and $\theta$. By the variance argument of part (b), the exposed fraction $M/N$ has standard deviation

$$\sqrt{\frac{\theta(1-\theta)}{N}}=\sqrt{\frac{0.00922\times0.99078}{1250}}=0.27\ \text{percentage points}.$$

The expected value lies less than 0.08 percentage points below the limit, so the fluctuations matter. The criterion $M<0.01\times1250=12.5$ allows at most 12 exposed columns. Its probability is

$$P(M\le12)=\sum_{m=0}^{12}\binom{1250}{m}\theta^m(1-\theta)^{1250-m}=63.0\% .$$

When the simulated surface was divided into patches of this size, 62.4 percent of them met the criterion. For at least 99 percent of patches to meet it, 24 cycles are needed. The answer 21 thus belongs to the expected fraction, or to a surface large enough for fluctuations to be negligible.

### The model beside a real LiF process

The growth of 0.040 nm per cycle follows from the chosen $p$ and layer height. It is a model value, not a measured one; in a real process the growth per cycle depends on the precursors and temperature. Two assumptions are particularly open to doubt: that the bare substrate reacts as readily as the film, and that deposited material does not move.

The first is changed in Variation 1. For the second, consider an illustrative rule in which each arriving unit settles on the lowest column among the one it hits and its four nearest neighbours. With $p=0.2$ unchanged, one simulated surface of 22,500 columns closed after 8 cycles; its exposed fraction fell from 2.27 to 0.81 percent in the last of them. The corresponding mean thickness is about $8\times0.040=0.32$ nm.

Even ideal spreading has a limit. The covered fraction cannot exceed the mean height in layers, since each covered column holds at least one layer. Expected coverage above 99 percent therefore needs $0.2n>0.99$, or at least 5 cycles. The relaxation rule is not a calculation of LiF mobility, but it shows that local movement can change the answer by more than a factor of two.

## Variation 1: a substrate that resists the first layer

**Question.** A bare column is now hit with probability $p_0=0.1$, while a covered column keeps $p=0.2$. Find the closure cycle and the delay seen in the mean thickness.

**Solution.** Only the bare-column probability controls exposure, so $\theta(n)=(1-p_0)^n=0.9^n$. The closure cycle is 44, when 0.970 percent is exposed; one cycle earlier the fraction is $0.970\%/0.9=1.08\%$.

At the start of cycle $k$ a column is bare with probability $(1-p_0)^{k-1}$. Its expected gain in that cycle is

$$p_0(1-p_0)^{k-1}+p\left[1-(1-p_0)^{k-1}\right]=p-(p-p_0)(1-p_0)^{k-1}.$$

Summing from $k=1$ to $n$, with the geometric sum $\sum_{k=1}^{n}(1-p_0)^{k-1}=[1-(1-p_0)^n]/p_0$, gives

$$\langle h\rangle=pn-\frac{p-p_0}{p_0}\left[1-(1-p_0)^n\right].$$

For large $n$ the bracket tends to 1 and the mean height approaches the line $p(n-n_d)$, where

$$n_d=\frac{p-p_0}{p\,p_0}=\frac1{p_0}-\frac1p=10-5=5 .$$

This is a true nucleation delay: the late growth line, extended back to zero thickness, meets the cycle axis at 5 cycles. It is the extra mean waiting time for the first hit. Closure moves much further, from 21 to 44 cycles, because it depends on the columns that wait longest. The mean thickness at closure rises from 0.84 to 1.56 nm. Setting $p_0=p$ removes the delay, as part (c) requires.

## Variation 2: 0.2 arrivals instead of a 0.2 chance

**Question.** Suppose that 0.2 is the mean number of particles arriving per column per cycle. Each particle lands on a random column, and several may land on the same column in one cycle. When does the surface close?

**Solution.** With $N$ columns and mean arrival number $\lambda=0.2$, a total of $\lambda Nn$ particles land in $n$ cycles. Each misses a given column with probability $1-1/N$. For a large surface,

$$\theta(n)=\left(1-\frac1N\right)^{\lambda Nn}\longrightarrow e^{-\lambda n},$$

because $N\ln(1-1/N)\to-1$. The condition $e^{-\lambda n}<\varepsilon$ gives $n>\ln(1/\varepsilon)/\lambda$, and the smallest whole number is 24, with 0.823 percent exposed. One cycle earlier the fraction is $0.823\%\times e^{0.2}=1.005\%$, just above the limit.

The amount deposited per cycle is the same as in the original problem, but some of it goes into repeated hits within a cycle. The chance of at least one hit is $1-e^{-0.2}\approx0.181$, which lies below the range of $p$ that gives 21 cycles. The phrase "hits with probability 0.2" must therefore mean a yes-or-no event for the answer to part (a) to hold.

The values used here are collected in the numerical output below.

## Numbers as computed

```
Hit probability per cycle: 0.20
Allowed exposed fraction: 1.00 percent
Real-valued threshold: 20.638 cycles
Required whole number: 21 cycles
Exposed one cycle earlier: 1.153 percent
Exposed at closure: 0.922 percent
Simulated surface: 1000000 columns
Simulated closure: 21 cycles
Simulated exposed at closure: 0.929 percent
Exposed with exclusion in groups: 0.916 percent
Same answer for p above: 0.1969
Same answer for p up to: 0.2057
Mean wait for first hit: 5.0 cycles
LiF lattice constant, rough: 0.40 nm
Layer height: 0.20 nm
Column area: 0.080 nm2
Mean growth per cycle: 0.040 nm
Mean height at closure: 4.20 layers
Mean thickness at closure: 0.840 nm
Rms roughness at closure: 1.833 layers
Rms roughness at closure: 0.367 nm
Columns only one layer thick: 4.84 percent
Exposed site density: 1.153e+13 cm^-2
Delay in amount, uniform p: 0.000 cycles
Patch side: 10.0 nm
Columns in patch: 1250
Largest allowed exposed count in patch: 12
Patch spread of exposed fraction: 0.270 percentage points
Patch success at closure, formula: 63.0 percent
Patch success at closure, simulated: 62.4 percent
For 99 percent patch success: 24 cycles
Inhibited bare-surface probability: 0.10
Inhibited surface closure: 44 cycles
Inhibited exposed at closure: 0.970 percent
Inhibited thickness at closure: 1.562 nm
Inhibited delay in amount: 5.00 cycles
Unrestricted arrivals closure: 24 cycles
Unrestricted exposed at closure: 0.823 percent
Relaxed surface size: 22500 columns
Relaxed surface closure, this run: 8 cycles
Relaxed exposed one cycle earlier: 2.271 percent
Relaxed exposed at closure: 0.809 percent
```
